\section{Clock period jitter from a sinusoidal supply disturbance}

The delay of a clock buffer depends on its supply voltage, so a disturbance of the supply displaces the clock edges that travel through a chain of buffers. A displacement common to two successive edges leaves the period between them unchanged; the period changes by the difference of the two displacements. We first find the displacement of one edge, then take the difference, and then bound the error made by working to first order in the disturbance.

\subsection{Premises and definitions}

The clock path is the chain of $N$ stages that leads from the root of a clock tree to one leaf. It is described by four premises.

\begin{enumerate}
\item \emph{Source.} Rising edges enter the path at the times $t_n=nT$, where $n$ is an integer and $T$ is the clock period. These times do not depend on the supply.

\item \emph{Supply.} All stages share the supply voltage $V_0+v(t)$, where $V_0$ is constant and the disturbance is the prescribed function
\begin{equation}
v(t)=A\sin(2\pi f t+\varphi),
\label{eq:sj-supply}
\end{equation}
with amplitude $A>0$ (zero to peak), frequency $f>0$ and phase $\varphi$.

\item \emph{Stage dynamics.} Let $\tau_k(v)$ be the delay of stage $k$ at a constant supply $V_0+v$. When the supply varies, the stage completes the fraction $dt/\tau_k(v(t))$ of its transition in the time $dt$, and it passes the edge to the next stage when these fractions add up to one. The progress of an edge does not depend on the other edges in the path.

\item \emph{Sensitivity.} The rate of each stage is linear in the disturbance, with a coefficient $s>0$ common to all stages:
\begin{equation}
\frac{1}{\tau_k(v)}=\frac{1+sv}{\tau_{k0}},
\qquad
\epsilon\equiv sA<1 .
\label{eq:sj-rate}
\end{equation}
Here $\tau_{k0}$ is the delay of the stage at the supply $V_0$.
\end{enumerate}

The nominal delay of the path is $D=\sum_k\tau_{k0}$. For a constant offset $v$, Eq.~\eqref{eq:sj-rate} gives the path delay $D_{\mathrm{st}}(v)=D/(1+sv)$, and hence
\begin{equation}
s=-\frac{1}{D}\left.\frac{dD_{\mathrm{st}}}{dv}\right|_{v=0}.
\label{eq:sj-sens}
\end{equation}
Thus $s$ is the fractional delay sensitivity per volt, with the sign convention that a higher supply shortens the delay. The expansion parameter of the derivation is the pure number $\epsilon$. No relation among $D$, $T$ and $1/f$ is assumed; in particular $D$ may exceed $T$, so that several edges are in the path at once.

Let $a_n$ be the time at which edge $n$ reaches the leaf. We define its \emph{displacement} $\delta_n$ and the \emph{period error} $J_n$ of cycle $n$ by
\begin{equation}
\delta_n=a_n-t_n-D,
\qquad
J_n=a_{n+1}-a_n-T=\delta_{n+1}-\delta_n .
\label{eq:sj-defs}
\end{equation}
A positive $\delta_n$ means a late edge, and a positive $J_n$ a long cycle. The \emph{peak period jitter} is the largest value of $|J_n|$ over all cycles $n$ and all phases $\varphi$. It is measured from the nominal period to one extreme.

\subsection{Displacement of one edge}

Suppose edge $n$ enters stage $k$ at the time $t_{n,k-1}$ and leaves it at $t_{n,k}$, with $t_{n,0}=t_n$ and $t_{n,N}=a_n$. By the third premise, the integral of $1/\tau_k$ over this interval equals one. Inserting Eq.~\eqref{eq:sj-rate} and multiplying by $\tau_{k0}$ gives
\begin{equation}
\int_{t_{n,k-1}}^{t_{n,k}}\bigl[1+sv(t)\bigr]\,dt=\tau_{k0}.
\label{eq:sj-stage}
\end{equation}
The integrand is the same for every stage, and the intervals join end to end. The sum over $k$ is therefore a single integral,
\begin{equation}
\int_{t_n}^{a_n}\bigl[1+sv(t)\bigr]\,dt=D .
\label{eq:sj-path}
\end{equation}
The number of stages and the division of the delay among them have dropped out. Because the integrand is at least $1-\epsilon>0$, the left side increases strictly and without bound as $a_n$ increases, so Eq.~\eqref{eq:sj-path} determines one arrival time for each edge.

Put $a_n=t_n+D+\delta_n$. The constant part of the integrand contributes $D+\delta_n$, and $D$ cancels against the right side. Splitting the remaining integral at the nominal arrival time $t_n+D$, we obtain
\begin{equation}
\delta_n=\hat\delta_n-s\int_{t_n+D}^{t_n+D+\delta_n}v(t)\,dt,
\qquad
\hat\delta_n\equiv-s\int_{t_n}^{t_n+D}v(t)\,dt .
\label{eq:sj-split}
\end{equation}
Since $|sv|\le\epsilon$, the last term of the first equation has a magnitude of at most $\epsilon|\delta_n|$. Hence $\hat\delta_n$ is the displacement to first order in $\epsilon$; a hat will mark first-order quantities throughout. It equals $-sD$ times the mean of the disturbance over the nominal time of flight.

For the sinusoid of Eq.~\eqref{eq:sj-supply} the integration gives
\begin{equation}
\hat\delta_n=-\frac{sA}{2\pi f}
\Bigl[\cos(2\pi f t_n+\varphi)-\cos\bigl(2\pi f(t_n+D)+\varphi\bigr)\Bigr].
\end{equation}
The identity $\cos x-\cos y=2\sin\frac{x+y}{2}\sin\frac{y-x}{2}$ turns this into
\begin{equation}
\hat\delta_n=-\frac{sA}{\pi f}\,\sin(\pi fD)\,\sin\theta_n,
\qquad
\theta_n=2\pi f\Bigl(t_n+\frac{D}{2}\Bigr)+\varphi ,
\label{eq:sj-disp}
\end{equation}
where $\theta_n$ is the phase of the disturbance at the middle of the flight. With the convention $\operatorname{sinc}x=(\sin x)/x$, the amplitude of the displacement is
\begin{equation}
X=\frac{sA}{\pi f}\,|\sin(\pi fD)|=\epsilon D\,|\operatorname{sinc}(\pi fD)| .
\label{eq:sj-X}
\end{equation}
The factor $\epsilon D$ is the first-order change of delay under a constant offset of size $A$, and the sinc factor results from averaging over the flight. Equation~\eqref{eq:sj-split} also gives $|\delta_n|\le X+\epsilon|\delta_n|$, so that the full displacement obeys
\begin{equation}
|\delta_n|\le\frac{X}{1-\epsilon}.
\label{eq:sj-dbound}
\end{equation}

\subsection{Error of one period}

The next edge is launched a time $T$ later, so $\theta_{n+1}=\theta_n+2\pi fT$. From Eqs.~\eqref{eq:sj-defs} and \eqref{eq:sj-disp}, the first-order period error is
\begin{equation}
\hat J_n=\hat\delta_{n+1}-\hat\delta_n
=-\frac{sA}{\pi f}\,\sin(\pi fD)\bigl[\sin(\theta_n+2\pi fT)-\sin\theta_n\bigr].
\end{equation}
Using $\sin y-\sin x=2\cos\frac{x+y}{2}\sin\frac{y-x}{2}$, we find
\begin{equation}
\hat J_n=-\frac{2sA}{\pi f}\,\sin(\pi fD)\,\sin(\pi fT)\,\cos(\theta_n+\pi fT).
\label{eq:sj-Jn}
\end{equation}
The cycle number and the phase $\varphi$ enter through the cosine alone, and for any $n$ the phase can be chosen to make this cosine $+1$ or $-1$. The peak period jitter to first order in $sA$ is therefore
\begin{equation}
\boxed{\;J_{\mathrm{pk}}=\frac{2sA}{\pi f}\,\bigl|\sin(\pi fD)\,\sin(\pi fT)\bigr|\;}
\label{eq:sj-result}
\end{equation}
or, in terms of the displacement amplitude, $J_{\mathrm{pk}}=2X|\sin(\pi fT)|$.

To this order the period ranges from $T-J_{\mathrm{pk}}$ to $T+J_{\mathrm{pk}}$, and the peak-to-peak jitter is $2J_{\mathrm{pk}}$. If $\varphi$ is uniformly distributed over a full turn, the cosine has mean zero and mean square $1/2$, so the root-mean-square period jitter is $J_{\mathrm{pk}}/\sqrt2$.

\subsection{Bound on the higher orders}

When $fT\ll1$, the period error is a small difference of two displacements, so a small relative error in each displacement does not by itself imply a small relative error in $J_n$. We therefore bound the error of $\hat J_n$ directly. Subtract Eq.~\eqref{eq:sj-path} for edge $n$ from the same equation for edge $n+1$. Rearranging the limits of integration gives
\begin{equation}
\int_{a_n}^{a_{n+1}}\bigl[1+sv(t)\bigr]\,dt
=\int_{t_n}^{t_n+T}\bigl[1+sv(t)\bigr]\,dt .
\label{eq:sj-cons}
\end{equation}
Define
\begin{equation}
G(t)=s\int_t^{t+T}v(t')\,dt' .
\end{equation}
With $a_{n+1}=a_n+T+J_n$, and the left integral split at $a_n+T$, Eq.~\eqref{eq:sj-cons} becomes
\begin{equation}
J_n=G(t_n)-G(a_n)-s\int_{a_n+T}^{a_n+T+J_n}v(t)\,dt .
\label{eq:sj-full}
\end{equation}
The same rearrangement of limits, applied to the integrals that define $\hat\delta_{n+1}$ and $\hat\delta_n$, gives $\hat J_n=G(t_n)-G(t_n+D)$. The remainder $R_n=J_n-\hat J_n$ is thus
\begin{equation}
R_n=G(t_n+D)-G(t_n+D+\delta_n)-s\int_{a_n+T}^{a_n+T+J_n}v(t)\,dt .
\label{eq:sj-rem}
\end{equation}

The derivative of $G$ is
\begin{equation}
G'(t)=s\bigl[v(t+T)-v(t)\bigr]
=2\epsilon\sin(\pi fT)\cos(2\pi ft+\pi fT+\varphi).
\end{equation}
By the mean value theorem and Eq.~\eqref{eq:sj-dbound}, the difference of the two values of $G$ in Eq.~\eqref{eq:sj-rem} has a magnitude of at most
\begin{equation}
2\epsilon\,|\sin(\pi fT)|\,\frac{X}{1-\epsilon}
=\frac{\epsilon}{1-\epsilon}\,J_{\mathrm{pk}} .
\end{equation}
The integral term in Eq.~\eqref{eq:sj-rem} has a magnitude of at most $\epsilon|J_n|$, and $|J_n|\le J_{\mathrm{pk}}+|R_n|$. Adding the two contributions,
\begin{equation}
|R_n|\le\frac{\epsilon}{1-\epsilon}\,J_{\mathrm{pk}}
+\epsilon\bigl(J_{\mathrm{pk}}+|R_n|\bigr).
\end{equation}
Solving this inequality for $|R_n|$ yields
\begin{equation}
|J_n-\hat J_n|\le\eta\,J_{\mathrm{pk}},
\qquad
\eta=\frac{1}{(1-\epsilon)^2}-1=2\epsilon+O(\epsilon^2).
\label{eq:sj-eta}
\end{equation}
Under the four premises, the peak period jitter to all orders in $\epsilon$ therefore lies between $(1-\eta)J_{\mathrm{pk}}$ and $(1+\eta)J_{\mathrm{pk}}$. Since $\eta$ contains none of $f$, $D$ and $T$, the single condition $sA\ll1$ makes Eq.~\eqref{eq:sj-result} accurate for this model at every frequency.

\subsection{Dependence on frequency}

\paragraph{Slow disturbances.}
Equation~\eqref{eq:sj-result} can be written as
\begin{equation}
J_{\mathrm{pk}}=2\pi f\,sA\,DT\,
\bigl|\operatorname{sinc}(\pi fD)\operatorname{sinc}(\pi fT)\bigr| .
\end{equation}
Each sinc factor has a magnitude of at most one and satisfies $\operatorname{sinc}x\ge1-x^2/6$. Hence
\begin{equation}
J_{\mathrm{pk}}\simeq sDT\,(2\pi fA)
\qquad(\pi fD\ll1,\ \pi fT\ll1),
\label{eq:sj-slow}
\end{equation}
where the right side is an upper bound on $J_{\mathrm{pk}}$ and exceeds it by no more than the fraction $(\pi f)^2(D^2+T^2)/6$ of itself. The quantity $2\pi fA$ is the largest slope of the supply voltage. In this range the jitter is proportional to the largest change of the supply within one clock period, $2\pi fAT$, and to the delay change per volt, $sD$.

\paragraph{Nulls.}
The jitter vanishes when $fD$ or $fT$ is a positive integer. In the first case the flight spans a whole number of cycles of the disturbance, whose integral is zero, and no edge is displaced. In the second case every edge meets the same supply waveform, so all edges are displaced equally. Since the bound in Eq.~\eqref{eq:sj-eta} is proportional to $J_{\mathrm{pk}}$, both sets of nulls persist to all orders in $\epsilon$.

\paragraph{Worst frequency.}
Let $L$ be the larger and $\ell$ the smaller of $D$ and $T$. Then
\begin{equation}
J_{\mathrm{pk}}=2\epsilon\ell\,|\operatorname{sinc}(\pi f\ell)|\,|\sin(\pi fL)|\le2\epsilon\ell .
\end{equation}
At $f_0=1/(2L)$ the last sine equals one, and the argument of the sinc is $x_0=\pi\ell/(2L)\le\pi/2$. The sinc function decreases on $(0,\pi]$, and beyond $\pi$ its magnitude is below $1/\pi$, which is less than $\operatorname{sinc}x_0$. At fixed amplitude, every frequency above $f_0$ thus gives less jitter than $f_0$ does, and the maximum lies in $(0,f_0]$. On this interval
\begin{equation}
\frac{d\ln J_{\mathrm{pk}}}{d\ln f}=\pi fD\cot(\pi fD)+\pi fT\cot(\pi fT)-1 .
\end{equation}
The function $x\cot x$ starts from one at $x=0$ and decreases on $(0,\pi/2]$, because its derivative $(\sin x\cos x-x)/\sin^2x$ is negative there. The logarithmic derivative therefore falls steadily from $1$ at $f=0$ to $x_0\cot x_0-1<0$ at $f_0$. Its single zero $f_*$ is the frequency of greatest jitter:
\begin{equation}
\pi f_*D\cot(\pi f_*D)+\pi f_*T\cot(\pi f_*T)=1,
\qquad 0<f_*<\frac{1}{2L}.
\label{eq:sj-worst}
\end{equation}

\subsection{Numerical illustration}

Consider a model microcontroller clocked at 500 MHz, so that $T$ is 2 ns, whose clock tree is fed by a switching converter. We assume a path delay $D$ of 1.2 ns and a sensitivity $s$ of 0.8 V$^{-1}$. The converter is represented by two disturbances, each taken separately as a sustained sinusoid: a ripple at the switching frequency, with an assumed amplitude of 20 mV at 2 MHz, and a ringing of the supply network, with an assumed amplitude of 5 mV at 100 MHz. All the results below belong to this model.

The table gives $X$ from Eq.~\eqref{eq:sj-X}, $J_{\mathrm{pk}}$ from Eq.~\eqref{eq:sj-result} and $\eta$ from Eq.~\eqref{eq:sj-eta}. Its last row is the period error obtained by solving Eq.~\eqref{eq:sj-path} numerically for edges $0$ and $1$, without expansion in $\epsilon$, at the phase $\varphi=\pi-\pi f(D+T)$ for which Eq.~\eqref{eq:sj-Jn} gives $\hat J_0=+J_{\mathrm{pk}}$.

\begin{center}
\begin{tabular}{lcc}
\hline
 & Ripple & Ringing \\
\hline
Frequency $f$ (MHz) & 2 & 100 \\
Amplitude $A$ (mV) & 20 & 5 \\
$\epsilon=sA$ (\%) & 1.6 & 0.40 \\
Displacement amplitude $X$ (ps) & 19.2 & 4.69 \\
Differencing factor $2|\sin(\pi fT)|$ & 0.0251 & 1.18 \\
Peak period jitter $J_{\mathrm{pk}}$ (ps) & 0.4825 & 5.510 \\
Relative error bound $\eta$ (\%) & 3.3 & 0.80 \\
$J_0$ from Eq.~\eqref{eq:sj-path} (ps) & 0.4826 & 5.517 \\
\hline
\end{tabular}
\end{center}

For both disturbances the numerical solution agrees with $J_{\mathrm{pk}}$ within the bound $\eta$. The ripple lies in the slow range, where Eq.~\eqref{eq:sj-slow} gives 0.483 ps. It displaces the edges more than the ringing does, but its phase advances by just 0.025 rad per clock cycle, so successive displacements nearly cancel in the period. The ringing, with the smaller amplitude, produces 11.4 times as much period jitter.

For this path Eq.~\eqref{eq:sj-worst} places the worst frequency at 222 MHz. A disturbance with the amplitude of the ringing, 5 mV, would there produce a peak period jitter of 8.39 ps, or 0.42\% of the clock period. To first order in $sA$, no sinusoid of that amplitude produces more.